# Electrons in an exponential band tail: density and exact thermal prefactor: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: electrons in an exponential tail of states
#   g(E) = (Nt/kTt) exp(E/kTt), continued to all energies E, with Fermi
#   occupation f(E) = 1/(1 + exp((E-EF)/kT)), have for 0 < a = T/Tt < 1
#   the density n = Nt exp(EF/kTt) * pi a / sin(pi a).
# Also tested: the correction for a tail that ends at the band edge E = 0,
# the energy distribution of the electrons, and the case kTt < kT.
# Symbols: Nt = tail states below E = 0 (cm^-3), kTt = tail width (eV),
#   EF = Fermi energy from the band edge (eV), T = temperature (K).
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar

K_B = constants.k / constants.e          # eV/K
NT = 1.0e19                              # cm^-3
WIDTH = 0.060                            # eV
FERMI = -0.40                            # eV
ROOM = 300.0                             # K
NARROW = 0.015                           # eV, a tail narrower than kT
NODES, WEIGHTS = np.polynomial.legendre.leggauss(16)


def integrate(function, low, high, panels=600):
    """Composite Gauss-Legendre quadrature."""
    edges = np.linspace(low, high, panels + 1)
    half = 0.5 * np.diff(edges)[:, None]
    middle = 0.5 * (edges[1:] + edges[:-1])[:, None]
    return float(np.sum(half * WEIGHTS * function(middle + half * NODES)))


def occupied(energy, temp, width=WIDTH, fermi=FERMI, spin=1):
    """g(E) f(E) from the definitions; spin = 2: one electron, two spins."""
    x = (energy - fermi) / (K_B * temp) - np.log(spin)
    return NT / width * np.exp(energy / width - np.logaddexp(0.0, x))


def bottom(width=WIDTH, fermi=FERMI):
    return fermi - 45 * width


def top(temp, fermi=FERMI):
    """Energy above which the infinite-tail integrand is negligible."""
    return fermi + 45 / (1 / (K_B * temp) - 1 / WIDTH)


def count_infinite(temp, fermi=FERMI, spin=1):
    return integrate(lambda e: occupied(e, temp, WIDTH, fermi, spin),
                     bottom(fermi=fermi), top(temp, fermi))


def count_edge(temp, width=WIDTH, fermi=FERMI):
    return integrate(lambda e: occupied(e, temp, width, fermi),
                     bottom(width, fermi), 0.0)


def prefactor(a):
    return np.pi * a / np.sin(np.pi * a)


def formula_infinite(temp, fermi=FERMI):
    return NT * np.exp(fermi / WIDTH) * prefactor(K_B * temp / WIDTH)


def formula_edge(temp, width=WIDTH, fermi=FERMI):
    a, h = K_B * temp / width, -fermi / (K_B * temp)
    m = np.arange(1, 41)
    series = np.sum((-1.0) ** (m - 1) * a * np.exp(-m * h) / (m - a))
    return NT * (prefactor(a) * np.exp(-a * h) - series)


def close(value, target, tolerance):
    return abs(value - target) <= tolerance * abs(target)


def log_slope(counter, step=1e-4):
    """Central difference of ln n with respect to the Fermi energy."""
    return (np.log(counter(FERMI + step))
            - np.log(counter(FERMI - step))) / (2 * step)


kt = K_B * ROOM
a_room = kt / WIDTH
print(f"Tail states below band edge Nt = {NT:.1e} cm^-3")
print(f"Tail width kTt = {1e3 * WIDTH:.1f} meV")
print(f"Tail temperature Tt = {WIDTH / K_B:.1f} K")
print(f"Fermi energy from band edge EF = {FERMI:.2f} eV")
print(f"Thermal energy kT at {ROOM:.0f} K = {1e3 * kt:.3f} meV")
print(f"Ratio a = T/Tt at {ROOM:.0f} K = {a_room:.4f}")

# Residue of exp(a z)/(1 + exp(z)) at z = i pi, from a circle around it.
circle = np.exp(2j * np.pi * np.arange(128) / 128)
z = 1j * np.pi + circle
residue = np.mean(np.exp(a_room * z) / (1 + np.exp(z)) * circle)
assert abs(residue + np.exp(1j * np.pi * a_room)) < 1e-12

# Density: definition against formula, at several temperatures and EF.
for temp in (100.0, 200.0, 300.0, 400.0, 600.0):
    for fermi in (-0.60, -0.40, -0.20):
        assert close(count_infinite(temp, fermi),
                     formula_infinite(temp, fermi), 1e-9)
        assert close(count_edge(temp, fermi=fermi),
                     formula_edge(temp, fermi=fermi), 1e-9)

n_room = count_infinite(ROOM)
n_step = integrate(lambda e: NT / WIDTH * np.exp(e / WIDTH),
                   bottom(), FERMI)
assert close(n_room / n_step, prefactor(a_room), 1e-9)
print(f"Step-filling density (states below EF) = {n_step:.4e} cm^-3")
print(f"Prefactor C at {ROOM:.0f} K = {prefactor(a_room):.4f}")
print(f"Density, infinite tail, {ROOM:.0f} K = {n_room:.4e} cm^-3")

# Cumulative tail averaged over the thermal window -df/dE.
def window(energy):
    x = (energy - FERMI) / kt
    log_window = -np.logaddexp(0, x) - np.logaddexp(0, -x)
    return NT * np.exp(energy / WIDTH + log_window) / kt


assert close(integrate(window, bottom(), top(ROOM)), n_room, 1e-9)

# Low-temperature expansion: the remainder must be the next term.
cold = 100.0
y = np.pi * K_B * cold / WIDTH
expansion = 1 + y**2 / 6 + 7 * y**4 / 360
remainder = count_infinite(cold) / n_step - expansion
assert close(remainder, 31 * y**6 / 15120, 0.05)
print(f"C at {cold:.0f} K, expansion to fourth order = {expansion:.5f}")
print(f"C at {cold:.0f} K, quadrature = {expansion + remainder:.5f}")

# Peak and mean of the energy distribution of trapped electrons.
peak = minimize_scalar(lambda e: -np.log(occupied(e, ROOM)),
                       bounds=(FERMI - 0.2, FERMI + 0.2), method="bounded",
                       options={"xatol": 1e-10}).x - FERMI
assert abs(peak - kt * np.log(a_room / (1 - a_room))) < 1e-6
for temp in (100.0, 300.0, 600.0):
    mean = integrate(lambda e: (e - FERMI) * occupied(e, temp),
                     bottom(), top(temp)) / count_infinite(temp)
    rule = -np.pi * K_B * temp / np.tan(np.pi * K_B * temp / WIDTH)
    assert abs(mean - rule) < 1e-9
    print(f"Mean energy minus EF at {temp:.0f} K = {1e3 * mean:.2f} meV")
above = integrate(lambda e: occupied(e, ROOM), FERMI, top(ROOM)) / n_room
print(f"Peak energy minus EF at {ROOM:.0f} K = {1e3 * peak:.2f} meV")
print(f"Share of electrons above EF at {ROOM:.0f} K = {100 * above:.1f} %")

# Fermi-energy shift that keeps the density at its step-filling value.
shift = -WIDTH * np.log(prefactor(a_room))
assert close(count_infinite(ROOM, FERMI + shift), n_step, 1e-9)
print(f"EF shift, 0 to {ROOM:.0f} K, fixed density = {1e3 * shift:.2f} meV")

# Slope of ln n against EF, and the factor from two spin choices.
slope = log_slope(lambda f: count_infinite(ROOM, f))
slope_edge = log_slope(lambda f: count_edge(ROOM, fermi=f))
assert close(slope, 1 / WIDTH, 1e-6)
decade = 1e3 * np.log(10)
print(f"EF rise per decade, infinite tail = {decade / slope:.2f} meV")
print(f"EF rise per decade, tail to edge = {decade / slope_edge:.2f} meV")
print(f"EF rise per decade, Boltzmann = {decade * kt:.2f} meV")
spin_factor = count_infinite(ROOM, spin=2) / n_room
assert close(spin_factor, 2**a_room, 1e-9)
print(f"Density factor for two spin choices = {spin_factor:.4f}")

# Infinite tail against a tail that ends at the band edge.
print("T (K), a, C, n infinite (cm^-3), n edge (cm^-3), excess/n infinite")
for temp in (100.0, 200.0, 300.0, 400.0, 500.0, 600.0):
    a, h = K_B * temp / WIDTH, -FERMI / (K_B * temp)
    full = count_infinite(temp)
    excess = integrate(lambda e: occupied(e, temp), 0.0, top(temp)) / full
    leading = np.sin(np.pi * a) * np.exp(-(1 - a) * h) / (np.pi * (1 - a))
    assert close(excess, leading, 1e-3)
    print(f"{temp:.0f}  {a:.4f}  {prefactor(a):.4f}  {full:.4e}  "
          f"{count_edge(temp):.4e}  {excess:.2e}")

# Tail narrower than kT: the infinite integral diverges exponentially.
def partial(limit):
    return integrate(lambda e: occupied(e, ROOM, NARROW),
                     bottom(NARROW), FERMI + limit)


growth = partial(1.1) / partial(1.0)
assert close(growth, np.exp(0.1 * (1 / NARROW - 1 / kt)), 1e-6)
# Tail exactly as wide as kT: linear divergence.
added = integrate(lambda e: occupied(e, ROOM, kt), FERMI + 1.0, FERMI + 1.5)
assert close(added, NT * np.exp(FERMI / kt) * 0.5 / kt, 1e-9)

# Narrow tail ending at the edge: finite, with Boltzmann dependence on EF.
a_narrow = kt / NARROW
n_narrow = count_edge(ROOM, NARROW)
boltzmann = NT * a_narrow / (a_narrow - 1) * np.exp(FERMI / kt)
slope_narrow = log_slope(lambda f: count_edge(ROOM, NARROW, f))
assert close(n_narrow, formula_edge(ROOM, NARROW), 1e-9)
assert close(n_narrow, boltzmann, 1e-3)
assert close(slope_narrow, 1 / kt, 1e-3)
print(f"Narrow tail width = {1e3 * NARROW:.1f} meV")
print(f"Narrow tail ratio a at {ROOM:.0f} K = {a_narrow:.4f}")
print(f"Narrow tail: integral growth per 0.1 eV of limit = {growth:.2f}")
print(f"Narrow tail density, ending at edge = {n_narrow:.4e} cm^-3")
print(f"Narrow tail density, Boltzmann form = {boltzmann:.4e} cm^-3")
print(f"Narrow tail EF rise per decade = {decade / slope_narrow:.2f} meV")
print("checks complete")
```

Output of this version:

```
Tail states below band edge Nt = 1.0e+19 cm^-3
Tail width kTt = 60.0 meV
Tail temperature Tt = 696.3 K
Fermi energy from band edge EF = -0.40 eV
Thermal energy kT at 300 K = 25.852 meV
Ratio a = T/Tt at 300 K = 0.4309
Step-filling density (states below EF) = 1.2726e+16 cm^-3
Prefactor C at 300 K = 1.3862
Density, infinite tail, 300 K = 1.7641e+16 cm^-3
C at 100 K, expansion to fourth order = 1.03474
C at 100 K, quadrature = 1.03475
Mean energy minus EF at 100 K = -55.87 meV
Mean energy minus EF at 300 K = -17.92 meV
Mean energy minus EF at 600 K = 350.12 meV
Peak energy minus EF at 300 K = -7.20 meV
Share of electrons above EF at 300 K = 42.0 %
EF shift, 0 to 300 K, fixed density = -19.59 meV
EF rise per decade, infinite tail = 138.16 meV
EF rise per decade, tail to edge = 138.17 meV
EF rise per decade, Boltzmann = 59.53 meV
Density factor for two spin choices = 1.3480
T (K), a, C, n infinite (cm^-3), n edge (cm^-3), excess/n infinite
Traceback (most recent call last):
  File "check.py", line 168, in <module>
    assert close(excess, leading, 1e-3)
AssertionError
```

Likely cause: The fault was in the program, not in the physics. The part of the infinite tail above the band edge was integrated only up to a limit set by distance from the Fermi energy; at 100 K this limit lay about 0.05 eV above the edge, which cut off roughly 0.5 % of that part and broke the 0.1 % test. The upper limit is now set 45 decay lengths above the band edge itself. The tested quantity, the formula, the tolerance and all other tests are unchanged, and no case gets worse.

Diff:

```diff
@@ -38,7 +38,7 @@
 
 
-def top(temp, fermi=FERMI):
-    """Energy above which the infinite-tail integrand is negligible."""
-    return fermi + 45 / (1 / (K_B * temp) - 1 / WIDTH)
+def top(temp, start=FERMI):
+    """Energy 45 decay lengths of the infinite-tail integrand above start."""
+    return start + 45 / (1 / (K_B * temp) - 1 / WIDTH)
 
 
@@ -159,10 +159,12 @@
 print(f"Density factor for two spin choices = {spin_factor:.4f}")
 
-# Infinite tail against a tail that ends at the band edge.
+# Infinite tail against a tail that ends at the band edge. The excess is
+# integrated from the edge to 45 decay lengths above the edge.
 print("T (K), a, C, n infinite (cm^-3), n edge (cm^-3), excess/n infinite")
 for temp in (100.0, 200.0, 300.0, 400.0, 500.0, 600.0):
     a, h = K_B * temp / WIDTH, -FERMI / (K_B * temp)
     full = count_infinite(temp)
-    excess = integrate(lambda e: occupied(e, temp), 0.0, top(temp)) / full
+    excess = integrate(lambda e: occupied(e, temp),
+                       0.0, top(temp, 0.0)) / full
     leading = np.sin(np.pi * a) * np.exp(-(1 - a) * h) / (np.pi * (1 - a))
     assert close(excess, leading, 1e-3)
```

The mended program passes:

```
Tail states below band edge Nt = 1.0e+19 cm^-3
Tail width kTt = 60.0 meV
Tail temperature Tt = 696.3 K
Fermi energy from band edge EF = -0.40 eV
Thermal energy kT at 300 K = 25.852 meV
Ratio a = T/Tt at 300 K = 0.4309
Step-filling density (states below EF) = 1.2726e+16 cm^-3
Prefactor C at 300 K = 1.3862
Density, infinite tail, 300 K = 1.7641e+16 cm^-3
C at 100 K, expansion to fourth order = 1.03474
C at 100 K, quadrature = 1.03475
Mean energy minus EF at 100 K = -55.87 meV
Mean energy minus EF at 300 K = -17.92 meV
Mean energy minus EF at 600 K = 350.12 meV
Peak energy minus EF at 300 K = -7.20 meV
Share of electrons above EF at 300 K = 42.0 %
EF shift, 0 to 300 K, fixed density = -19.59 meV
EF rise per decade, infinite tail = 138.16 meV
EF rise per decade, tail to edge = 138.17 meV
EF rise per decade, Boltzmann = 59.53 meV
Density factor for two spin choices = 1.3480
T (K), a, C, n infinite (cm^-3), n edge (cm^-3), excess/n infinite
100  0.1436  1.0348  1.3169e+16  1.3169e+16  8.83e-19
200  0.2872  1.1498  1.4633e+16  1.4633e+16  2.29e-08
300  0.4309  1.3862  1.7641e+16  1.7639e+16  8.18e-05
400  0.5745  1.8554  2.3612e+16  2.3489e+16  5.22e-03
500  0.7181  2.9137  3.7081e+16  3.4713e+16  6.38e-02
600  0.8617  6.4328  8.1866e+16  5.4653e+16  3.32e-01
Narrow tail width = 15.0 meV
Narrow tail ratio a at 300 K = 1.7235
Narrow tail: integral growth per 0.1 eV of limit = 16.42
Narrow tail density, ending at edge = 4.5422e+12 cm^-3
Narrow tail density, Boltzmann form = 4.5423e+12 cm^-3
Narrow tail EF rise per decade = 59.53 meV
checks complete
```
